# Why a small reference weight need not mean multireference character: a numerical check

```python
"""
Result under test: for N non-interacting closed-shell fragments the reference
weight is c0^2 = w^N, while the CCSD error per fragment is independent of N.
w: reference weight of one fragment; t: hopping inside a fragment;
link: hopping between fragments; U: on-site repulsion (energies in eV).
Two-site fragment: gap = 4t, coupling K = U/2, amplitude tau = e_corr/K.
Full CI and CISD come from diagonalization in determinant space; CCSD comes
from the projected equations <S,D| exp(-T) H exp(T) |reference> = 0.
A state is a matrix C[alpha string, beta string]; element [0,0] is the reference.
"""
import itertools
import math
import numpy as np
from scipy.constants import e as charge, N_A
from scipy.sparse.linalg import LinearOperator, eigsh


class HubbardFragments:
    """Half-filled chain of n_frag fragments in restricted Hartree-Fock orbitals.

    For the four-site fragment at U = 12 eV an unrestricted determinant lies lower
    in energy; weight, CCSD error and overlap refer to the restricted reference.
    """

    def __init__(self, n_frag, sites, hop, link, repulsion):
        size = n_frag * sites
        hopping = np.zeros((size, size))
        for s in range(size - 1):
            value = link if (s + 1) % sites == 0 else hop
            hopping[s, s + 1] = hopping[s + 1, s] = -value
        if link == 0:  # keep the orbitals local to their fragment
            levels, vectors = np.linalg.eigh(hopping[:sites, :sites])
            eps = np.tile(levels, n_frag)
            orb = np.kron(np.eye(n_frag), vectors)
            order = np.argsort(eps, kind="stable")
            eps, orb = eps[order], orb[:, order]
        else:
            eps, orb = np.linalg.eigh(hopping)
        self.size, self.nocc, self.eps = size, size // 2, eps
        self.repulsion = repulsion
        strings = list(itertools.combinations(range(size), self.nocc))
        index = {s: k for k, s in enumerate(strings)}
        self.dim = len(strings)
        # replace[p, q] is the matrix of a_p^dagger a_q between strings
        self.replace = np.zeros((size, size, self.dim, self.dim))
        for string, col in index.items():
            for place, q in enumerate(string):
                rest = string[:place] + string[place + 1:]
                for p in range(size):
                    if p not in rest:
                        below = sum(r < p for r in rest)
                        row = index[tuple(sorted(rest + (p,)))]
                        self.replace[p, q, row, col] = (-1) ** (place + below)
        self.string_energy = np.array([sum(eps[p] for p in s) for s in strings])
        self.density = np.einsum("sp,sq,pqij->sij", orb, orb, self.replace,
                                 optimize=True)
        excited = np.array([sum(p >= self.nocc for p in s) for s in strings])
        self.rank = excited[:, None] + excited[None, :]
        reference = np.zeros((self.dim, self.dim))
        reference[0, 0] = 1.0
        self.reference = reference
        self.e_ref = self.apply_h(reference)[0, 0]

    def apply_h(self, c):
        one_body = (self.string_energy[:, None] + self.string_energy[None, :]) * c
        return one_body + self.repulsion * (self.density @ c @ self.density).sum(0)

    def ground(self, max_rank=None):
        """Lowest state with at most max_rank excitations (None: full CI)."""
        keep = self.rank <= (self.size if max_rank is None else max_rank)
        total = self.dim ** 2

        def matvec(v):
            c = np.asarray(v).reshape(self.dim, self.dim)
            return (keep * self.apply_h(keep * c)).ravel()

        if total <= 400:
            matrix = np.array([matvec(row) for row in np.eye(total)])
            values, vectors = np.linalg.eigh(0.5 * (matrix + matrix.T))
        else:
            start = np.random.default_rng(1).normal(size=total) * keep.ravel()
            operator = LinearOperator((total, total), matvec=matvec, dtype=float)
            values, vectors = eigsh(operator, k=1, which="SA", v0=start)
        assert values[0] < -1e-6  # excluded determinants sit at zero energy
        c = vectors[:, 0].reshape(self.dim, self.dim)
        return values[0], c * np.sign(c[0, 0])

    def ccsd(self, damping=0.7):
        """Energy, normalized exp(T)|reference>, and opposite-spin doubles."""
        pairs = [(a, i) for a in range(self.nocc, self.size)
                 for i in range(self.nocc)]
        x = np.array([self.replace[a, i] for a, i in pairs])
        gap = np.array([self.eps[a] - self.eps[i] for a, i in pairs])
        single = x[:, :, 0]
        t1, t2 = np.zeros(len(pairs)), np.zeros((len(pairs), len(pairs)))
        for _ in range(5000):
            f = np.tensordot(t2, x, 1)
            same_spin = np.tensordot(t1, x, 1) + 0.5 * (x @ f).sum(0)
            f_t = np.ascontiguousarray(f.transpose(0, 2, 1))

            def cluster(c):
                return same_spin @ c + c @ same_spin.T + (x @ c @ f_t).sum(0)

            def exponential(order):
                term, total = self.reference, self.reference.copy()
                for k in range(1, order + 1):
                    term = cluster(term) / k
                    total = total + term
                return total

            # fourth order is complete for projections on singles and doubles
            phi = self.apply_h(exponential(4))
            first = cluster(phi)
            phi = phi - first + 0.5 * cluster(first)
            r1, r2 = single @ phi[:, 0], single @ phi @ single.T
            if max(abs(r1).max(), abs(r2).max()) < 1e-10:
                psi = exponential(self.size)
                return phi[0, 0], psi / np.linalg.norm(psi), t2
            t1 = t1 - damping * r1 / gap
            t2 = t2 - damping * r2 / (gap[:, None] + gap[None, :])
        raise AssertionError("CCSD equations not converged")

    def occupations(self, c):
        gamma = 2 * np.tensordot(self.replace, c @ c.T, 2)
        return np.linalg.eigvalsh(0.5 * (gamma + gamma.T))


t, U, U_strong, link = 3.0, 4.0, 12.0, 0.6
gap, K = 4 * t, U / 2
e_frag = gap / 2 - math.sqrt(gap ** 2 / 4 + K ** 2)
tau = e_frag / K
w = 1 / (1 + tau ** 2)


def cisd_energy(n):
    return gap / 2 - math.sqrt(gap ** 2 / 4 + n * K ** 2)


def cisd_weight(n):
    return 0.5 * (1 + gap / math.sqrt(gap ** 2 + 4 * n * K ** 2))


print(f"t = {t:.1f} eV, U = {U:.1f} eV, gap = {gap:.1f} eV, K = {K:.1f} eV")
print(f"two-site fragment: correlation energy = {e_frag:.6f} eV"
      f" = {e_frag * charge * N_A / 1000:.3f} kJ/mol")
print(f"two-site fragment: tau = {tau:.6f}, w = {w:.6f}, -ln w = {-math.log(w):.6f}")

print("Separate two-site fragments (computed; correlation energies in eV):")
for n in range(1, 5):
    system = HubbardFragments(n, 2, t, 0.0, U)
    e_fci, fci = system.ground()
    e_ci, ci = system.ground(2)
    e_cc, cc, t2 = system.ccsd()
    assert abs(e_fci - system.e_ref - n * e_frag) < 1e-8
    assert abs(fci[0, 0] ** 2 - w ** n) < 1e-8
    assert abs(e_cc - e_fci) < 1e-8
    assert abs(cc[0, 0] ** 2 - w ** n) < 1e-8
    assert abs(np.sum(cc * fci)) > 1 - 1e-8
    assert abs(abs(t2).max() - abs(tau)) < 1e-8
    assert abs(e_ci - system.e_ref - cisd_energy(n)) < 1e-8
    assert abs(ci[0, 0] ** 2 - cisd_weight(n)) < 1e-8
    upper = system.occupations(fci)[:n]
    assert np.allclose(upper, 2 * (1 - w), atol=1e-7)
    for k in range(n + 1):
        weight_k = np.sum(fci[system.rank == 2 * k] ** 2)
        binomial = math.comb(n, k) * (1 - w) ** k * w ** (n - k)
        assert abs(weight_k - binomial) < 1e-8
    ordered = np.sort((fci ** 2).ravel())[::-1]
    assert abs(ordered[0] - fci[0, 0] ** 2) < 1e-12
    assert abs(ordered[1] / ordered[0] - tau ** 2) < 1e-7
    print(f" N={n}: c0^2={fci[0, 0]**2:.6f} FCI={e_fci-system.e_ref:.6f}"
          f" CCSD={e_cc-system.e_ref:.6f} CISD={e_ci-system.e_ref:.6f}"
          f" max|t2|={abs(t2).max():.6f}")
print(f"upper natural occupation per two-site fragment = {upper[0]:.6f}")

print("Tested formulas at larger N (CISD share = part of exact correlation energy):")
for n in (10, 27, 50, 100):
    print(f" N={n}: c0^2={w**n:.5f} mean excited fragments={n*(1-w):.3f}"
          f" CISD c0^2={cisd_weight(n):.5f}"
          f" CISD share={100*cisd_energy(n)/(n*e_frag):.2f} %")
for threshold in (0.9, 0.5):
    n_min = next(n for n in range(1, 1000) if w ** n < threshold)
    print(f"smallest N with c0^2 < {threshold}: {n_min} (c0^2 = {w**n_min:.5f})")

print(f"Coupled two-site fragments, link hopping = {link:.1f} eV:")
log_weights = []
for n in range(1, 5):
    system = HubbardFragments(n, 2, t, link, U)
    e_fci, fci = system.ground()
    e_cc, cc, _ = system.ccsd()
    corr = e_fci - system.e_ref
    log_weights.append(-math.log(fci[0, 0] ** 2))
    assert abs(e_cc - e_fci) < 0.01 * abs(corr)
    print(f" N={n}: c0^2={fci[0, 0]**2:.6f} FCI correlation={corr:.6f} eV"
          f" CCSD error/N={(e_cc-e_fci)/n:.2e} eV")
steps = np.diff(log_weights)
assert abs(steps[2] / steps[1] - 1) < 0.02
print("increments of -ln c0^2 per added fragment: "
      + ", ".join(f"{s:.6f}" for s in steps))


def four_site(n, repulsion, damping):
    system = HubbardFragments(n, 4, t, 0.0, repulsion)
    e_fci, fci = system.ground()
    e_cc, cc, _ = system.ccsd(damping)
    return {"weight": fci[0, 0] ** 2, "corr": e_fci - system.e_ref,
            "error": e_cc - e_fci, "overlap": np.sum(cc * fci) ** 2,
            "upper": system.occupations(fci)[system.nocc - 1]}


weak, pair = four_site(1, U, 0.7), four_site(2, U, 0.7)
strong = four_site(1, U_strong, 0.2)
assert abs(weak["error"]) > 1e-6  # CCSD is not exact for this fragment
assert abs(pair["error"] - 2 * weak["error"]) < 1e-8
assert abs(pair["weight"] - weak["weight"] ** 2) < 1e-8
assert abs(pair["overlap"] - weak["overlap"] ** 2) < 1e-8
print("Four-site fragments (upper occ = largest occupation in less occupied half):")
for label, data in (("one, U=4 eV", weak), ("two, U=4 eV", pair),
                    ("one, U=12 eV", strong)):
    print(f" {label}: c0^2={data['weight']:.6f} correlation={data['corr']:.6f} eV"
          f" CCSD error={data['error']:.3e} eV")
    print(f"   1-overlap^2(CCSD,FCI)={1-data['overlap']:.3e}"
          f" upper occ={data['upper']:.5f}"
          f" error/correlation={100*data['error']/data['corr']:.3f} %")
n_equal = math.log(strong["weight"]) / math.log(weak["weight"])
loss_weak = 1 - weak["overlap"] ** n_equal
loss_strong = 1 - strong["overlap"]
assert loss_strong > 2 * loss_weak
assert strong["upper"] > 2 * weak["upper"]
print(f"weak four-site fragments matching the strong c0^2: N = {n_equal:.3f}")
print(f"at equal c0^2, 1-overlap^2: weak set {loss_weak:.3e}, strong {loss_strong:.3e}")
print(f"at equal c0^2, total CCSD error: weak set {n_equal*weak['error']:.3e} eV,"
      f" strong {strong['error']:.3e} eV")
print("OK")
```

It prints:

```
t = 3.0 eV, U = 4.0 eV, gap = 12.0 eV, K = 2.0 eV
two-site fragment: correlation energy = -0.324555 eV = -31.315 kJ/mol
two-site fragment: tau = -0.162278, w = 0.974342, -ln w = 0.025993
Separate two-site fragments (computed; correlation energies in eV):
 N=1: c0^2=0.974342 FCI=-0.324555 CCSD=-0.324555 CISD=-0.324555 max|t2|=0.162278
 N=2: c0^2=0.949342 FCI=-0.649111 CCSD=-0.649111 CISD=-0.633250 max|t2|=0.162278
 N=3: c0^2=0.924983 FCI=-0.973666 CCSD=-0.973666 CISD=-0.928203 max|t2|=0.162278
 N=4: c0^2=0.901250 FCI=-1.298221 CCSD=-1.298221 CISD=-1.211103 max|t2|=0.162278
upper natural occupation per two-site fragment = 0.051317
Tested formulas at larger N (CISD share = part of exact correlation energy):
 N=10: c0^2=0.77110 mean excited fragments=0.257 CISD c0^2=0.84412 CISD share=83.74 %
 N=27: c0^2=0.49568 mean excited fragments=0.693 CISD c0^2=0.75000 CISD share=68.47 %
 N=50: c0^2=0.27262 mean excited fragments=1.283 CISD c0^2=0.69528 CISD share=57.69 %
 N=100: c0^2=0.07432 mean excited fragments=2.566 CISD c0^2=0.64367 CISD share=45.85 %
smallest N with c0^2 < 0.9: 5 (c0^2 = 0.87812)
smallest N with c0^2 < 0.5: 27 (c0^2 = 0.49568)
Coupled two-site fragments, link hopping = 0.6 eV:
 N=1: c0^2=0.974342 FCI correlation=-0.324555 eV CCSD error/N=1.22e-11 eV
 N=2: c0^2=0.949719 FCI correlation=-0.642107 eV CCSD error/N=9.15e-05 eV
 N=3: c0^2=0.925723 FCI correlation=-0.959579 eV CCSD error/N=1.22e-04 eV
 N=4: c0^2=0.902334 FCI correlation=-1.277049 eV CCSD error/N=1.37e-04 eV
increments of -ln c0^2 per added fragment: 0.025596, 0.025590, 0.025590
Four-site fragments (upper occ = largest occupation in less occupied half):
 one, U=4 eV: c0^2=0.951710 correlation=-0.547421 eV CCSD error=2.581e-04 eV
   1-overlap^2(CCSD,FCI)=3.145e-05 upper occ=0.06826 error/correlation=-0.047 %
 two, U=4 eV: c0^2=0.905753 correlation=-1.094841 eV CCSD error=5.161e-04 eV
   1-overlap^2(CCSD,FCI)=6.290e-05 upper occ=0.06826 error/correlation=-0.047 %
 one, U=12 eV: c0^2=0.716027 correlation=-4.443028 eV CCSD error=-6.357e-02 eV
   1-overlap^2(CCSD,FCI)=3.670e-03 upper occ=0.37636 error/correlation=1.431 %
weak four-site fragments matching the strong c0^2: N = 6.749
at equal c0^2, 1-overlap^2: weak set 2.123e-04, strong 3.670e-03
at equal c0^2, total CCSD error: weak set 1.742e-03 eV, strong -6.357e-02 eV
OK
```
